# Fixed yttrium content in ZrO₂: solve for the potentials, then test them

## The model and its conventions

A closed crystal of ZrO₂ contains yttrium, brought in as Y₂O₃. Its defects are $\mathrm{Y_{Zr}}$ with charge $-1$ (density $y$) and the oxygen vacancy with charge $+2$ (density $v$). Charges are in units of the elementary charge. The premises are dilute, non-interacting defects, nondegenerate carriers, a fixed host volume, and Y₂O₃ as the one competing phase.

Equilibrium with the host lattice sets $\mu_{\rm Zr}=g_Z-2\mu_{\rm O}$, where $g_Z$ is the free energy of ZrO₂ per formula unit. Eliminating $\mu_{\rm Zr}$ gives

$$y=M e^{-(\varepsilon_Y-\mu_Y-2\mu_O-E_F)/kT},\qquad v=2M e^{-(\varepsilon_V+\mu_O+2E_F)/kT}.$$

Here $M$ is the density of Zr sites, $g_Z$ is absorbed in $\varepsilon_Y$, and $E_F$ is measured from the valence band edge. The carriers are $p=Be^{-E_F/kT}$ and $n=Be^{-(E_g-E_F)/kT}$, with the same effective density $B$ for both bands.

Let $\nu_i$ be the factor multiplying $\mu_i$ in a defect's exponent. Then $(\nu_Y,\nu_O)$ is $(1,2)$ for $\mathrm{Y_{Zr}}$ and $(0,-1)$ for the vacancy. The composition variables are $N_i=\sum\nu_i c$, summed over defects of density $c$:

$$N_Y=y,\qquad N_O=2y-v.$$

$N_O$ is the density of O atoms minus twice that of Zr atoms.

## How composition responds to the potentials

**Pause and predict.** If $\mu_j$ rises, can $E_F$ stay where it is?

In general it cannot, because neutrality, $\sum qc+p-n=0$, must be kept. Differentiating it gives

$$\frac{dE_F}{d\mu_j}=\frac{\sum\nu_j q c}{D},\qquad D=\sum q^2c+n+p.$$

Inserting this in $dN_i/d\mu_j$ gives the susceptibility matrix

$$\chi_{ij}=\frac{dN_i}{d\mu_j}=\frac1{kT}\left[\sum\nu_i\nu_j c-\frac{(\sum\nu_i qc)(\sum\nu_j qc)}{D}\right].$$

It is symmetric. For any vector $w$, put $a=\sum_i w_i\nu_i$ for each defect and $e=\sum_j w_j\,dE_F/d\mu_j$. Completing the square,

$$w^T\chi w=\frac1{kT}\left[\sum c\,(a-qe)^2+(n+p)e^2\right]\ge0.$$

Since $n+p>0$, a zero requires $e=0$ and then $a=0$ for both defects. That means $w_Y+2w_O=0$ and $w_O=0$, so $w=0$. The matrix is positive definite here.

Consequently the function $\Pi(\mu)=kT(\sum c+n+p)$, taken at neutrality, is strictly convex, with $\partial\Pi/\partial\mu_i=N_i$. Its Legendre transform $F(N)=\sum_i\mu_iN_i-\Pi$ is the defect free energy per volume. One composition *of the homogeneous crystal* therefore belongs to at most one pair $(\mu_Y,\mu_O)$ and one set of populations.

## An attempt that is wrong

> **Wrong from here to the end of this box.**
>
> The temperature is 1200 K and the total Y density is $A=xM$ with $x=$ 0.3 percent. The assumed model parameters are $M=$ 3 × 10²² cm⁻³, $B=$ 10²⁰ cm⁻³, $E_g=$ 5 eV, $\varepsilon_Y=$ −7.3 eV and $\varepsilon_V=$ −2 eV. Energies are counted from chosen elemental references.
>
> Y₂O₃ brings three O atoms for every two Y atoms, so $N_Y=A$ and $N_O=\tfrac{3}{2}N_Y$. Then $v=2y-N_O=A/2$. Neutrality, $2v+p=y+n$, leaves $n=p$, hence $E_F=E_g/2$. Inverting the two exponentials gives $\mu_O=$ −2.26 eV and $\mu_Y=$ −5.89 eV.
>
> The solution is unique, **so it is the equilibrium state**: $y=$ 9.00 × 10¹⁹ cm⁻³ and $v=$ 4.50 × 10¹⁹ cm⁻³.

**Pause and predict.** The algebra up to the bold words is sound. Which question has not been put to the two potentials?

## The symptom

The host can coexist with or without Y₂O₃ only if forming Y₂O₃ from its atoms does not lower the free energy:

$$2\mu_Y+3\mu_O\le g_Y.$$

This is the stability region. For the free energy of Y₂O₃ per formula unit the model takes the assumed value $g_Y=$ −19 eV, on the same references. The attempt's potentials give $2\mu_Y+3\mu_O=$ −18.5 eV, which lies above the limit by 0.455 eV. The supposed equilibrium can lower its free energy by expelling Y₂O₃.

## The faulty line

The faulty line is "The solution is unique, so it is the equilibrium state." Convexity of $\Pi$ compares homogeneous crystals with one another. It does not compare them with a crystal plus a second phase.

## The mended derivation

Let $P$ be the number of Y₂O₃ formula units expelled per host volume. The host keeps

$$N_Y=A-2P,\qquad N_O=\tfrac{3}{2}(A-2P)=\tfrac{3}{2}N_Y.$$

**Pause and predict.** Does precipitation move the Fermi level?

It does not. The ratio $N_O/N_Y$ is unchanged, so $v=y/2$, $n=p$ and $E_F=E_g/2$ still hold.

The total free energy is $F(N_Y,N_O)+g_YP$. Its slope in $P$ is $g_Y-2\mu_Y-3\mu_O$. Its curvature, with $w=(2,3)$, is

$$w^T\chi^{-1}w=\frac{6kT}{y}>0.$$

So there is one minimum. Either $P=0$ with the potentials inside the region or on its edge, or $P>0$ with the potentials on the edge.

To locate the edge, form the product in which $E_F$ cancels:

$$y^2v=2M^3e^{-(2\varepsilon_Y+\varepsilon_V-2\mu_Y-3\mu_O)/kT}.$$

Setting $2\mu_Y+3\mu_O=g_Y$ and $v=y/2$ gives the dissolved density at the edge,

$$y_s=4^{1/3}M\,e^{-E_s/3kT},\qquad E_s=2\varepsilon_Y+\varepsilon_V-g_Y.$$

The complete answer at fixed total content is

$$y=\min(A,y_s),\qquad v=\frac y2,\qquad P=\frac{A-y}2.$$

**Pause and predict.** Would other elemental reference energies change this answer?

Move the energy zeros so that $\mu_Y$ and $\mu_O$ shift by $\delta_Y$ and $\delta_O$. Then $\varepsilon_Y$ shifts by $\delta_Y+2\delta_O$, $\varepsilon_V$ by $-\delta_O$, and $g_Y$ by $2\delta_Y+3\delta_O$. Both defect exponents and $E_s$ stay the same. At fixed composition the populations do not depend on the elemental references, but when $A>y_s$ they do depend on the energy of the competing compound through $E_s$.

At fixed chemical potentials the order of work is different: $\mu_Y$ and $\mu_O$ are inputs, and the inequality is tested before any density is computed. At fixed composition they are outputs, and the same test comes after the solution.

## The size of the error

With the parameters above, $E_s=$ 2.40 eV, and the model gives:

| Quantity | Wrong attempt | Mended result |
|---|---|---|
| $y$ (cm⁻³) | 9.00 × 10¹⁹ | 2.08 × 10¹⁹ |
| $v$ (cm⁻³) | 4.50 × 10¹⁹ | 1.04 × 10¹⁹ |
| $\mu_Y$ (eV) | −5.89 | −6.34 |
| $\mu_O$ (eV) | −2.26 | −2.10 |
| $2\mu_Y+3\mu_O$ (eV) | −18.5 | −19.0 |

The attempt overstates both defect densities by the same factor, $A/y_s=$ 4.33. In the mended state 76.9 percent of the yttrium sits in Y₂O₃.

Integrating the driving force $2\mu_Y+3\mu_O-g_Y=3kT\ln(y/y_s)$ over the expelled amount gives the free energy by which the wrong state lies above the right one:

$$\Delta F=\frac{3kT}{2}\left[A\ln\frac{A}{y_s}-A+y_s\right].$$

Here it is 1.56 J/cm³.

**Last check for yourself.** Lower $A$ until it equals $y_s$. The driving force, the precipitate and $\Delta F$ all vanish together, and for any smaller $A$ the homogeneous solution is the equilibrium of this model.